# Tight-binding forces and virial stress in a non-orthogonal basis

When an atom in silicon is pushed off its site, the bonds around it stretch, shorten and turn. In a tight-binding model this changes the hopping between orbitals, and hence the band energy. If the orbitals overlap, it also changes the normalization of every electronic state. Relaxing the structure or running molecular dynamics needs the resulting force on each atom and, if the cell may change, the stress on it. Can both be had from one solution of the electronic problem, without calculating how the wavefunctions respond?

## Model and conventions

Atom $i$ at $\mathbf R_i$ carries real orbitals $\alpha$. A bond $b=(i,j,\mathbf T)$ is an ordered pair, with $\mathbf T$ a lattice vector and

$$\mathbf d=\mathbf R_j+\mathbf T-\mathbf R_i,\qquad r=|\mathbf d|,\qquad \mathbf n=\mathbf d/r .$$

The hopping block $h_{\alpha\beta}(\mathbf d)$ and overlap block $s_{\alpha\beta}(\mathbf d)$ depend on this vector alone. On-site energies $e_\alpha$ are constants, and each orbital is normalized. With phases that contain lattice vectors only,

$$H_{i\alpha,j\beta}(\mathbf k)=e_\alpha\delta_{ij}\delta_{\alpha\beta}+\sum_{\mathbf T}e^{i\mathbf k\cdot\mathbf T}h_{\alpha\beta}(\mathbf d),$$

and $S(\mathbf k)$ is built likewise from $\delta_{ij}\delta_{\alpha\beta}$ and $s$. $S$ is assumed positive definite. The states obey $HC=SC\varepsilon$ and $C^\dagger SC=1$. Occupations $f$ run from 0 to 2, so spin is included, and

$$P=CfC^\dagger,\qquad W=Cf\varepsilon C^\dagger$$

are the density matrix and the energy-weighted density matrix. Angle brackets denote the average over a k mesh that is held fixed in fractional coordinates and contains $-\mathbf k$ with every $\mathbf k$. A pair repulsion $\varphi(r)$ completes the energy; the factor ½ corrects for counting each pair twice:

$$E=\Big\langle\sum_n f_n\varepsilon_n\Big\rangle+\tfrac12\sum_b\varphi(r_b).$$

**Theorem.** Let the electron number be fixed, and let a gap separate the filled bands ($f=2$) from the empty ones at every mesh point. Define for each ordered bond

$$g_c=\sum_{\alpha\beta}\left[P^b_{\alpha\beta}\,\partial_ch_{\alpha\beta}-W^b_{\alpha\beta}\,\partial_cs_{\alpha\beta}\right]+\tfrac12\varphi'(r)\,n_c,\qquad P^b_{\alpha\beta}=\left\langle e^{i\mathbf k\cdot\mathbf T}P_{j\beta,i\alpha}\right\rangle,$$

with $W^b$ formed like $P^b$ and $\partial_c=\partial/\partial d_c$. Then the force and the static stress (tension positive, cell volume $V$) are

$$\mathbf F_l=\sum_{b:\,i=l}\mathbf g_b-\sum_{b:\,j=l}\mathbf g_b,\qquad \sigma_{ac}=\frac1V\sum_b g_{b,a}\,d_{b,c}.$$

With Fermi occupations at electronic temperature $T_e>0$, the same expressions are derivatives of the free energy $A=E-T_eS_{\rm el}$.

## Why the wavefunction response drops out

**Lemma 1.** Let the $m$ columns of $C$ span a group of states separated from the others by a gap, with $C^\dagger SC=1$ and $HC=SC\Lambda$, where $\Lambda$ is Hermitian. Then

$$d\,\mathrm{Tr}\,\Lambda=\mathrm{Tr}(C^\dagger dH\,C)-\mathrm{Tr}(\Lambda C^\dagger dS\,C).$$

*Proof.* The gap lets $C$ be chosen differentiable. Multiplying $HC=SC\Lambda$ by $C^\dagger$ gives $\Lambda=C^\dagger HC$, so

$$d\,\mathrm{Tr}\,\Lambda=\mathrm{Tr}(dC^\dagger HC)+\mathrm{Tr}(C^\dagger H\,dC)+\mathrm{Tr}(C^\dagger dH\,C).$$

Insert $HC=SC\Lambda$ in the first term and its adjoint $C^\dagger H=\Lambda C^\dagger S$ in the second. By cyclic invariance of the trace, these two terms become

$$\mathrm{Tr}\,\Lambda\,(dC^\dagger SC+C^\dagger S\,dC).$$

Differentiating $C^\dagger SC=1$ shows that the bracket equals $-C^\dagger dS\,C$. ∎

For one state this reads $d\varepsilon=c^\dagger(dH-\varepsilon\,dS)c$. For all filled bands, $P=2CC^\dagger$ and $W=2C\Lambda C^\dagger$. Multiplying the lemma by 2 gives

$$d\Big(\sum_n f_n\varepsilon_n\Big)=\mathrm{Tr}(P\,dH)-\mathrm{Tr}(W\,dS).\tag{1}$$

Degeneracies among filled bands do no harm, because only the whole filled group enters. Also $PHP=4C(C^\dagger HC)C^\dagger=4C\Lambda C^\dagger$, so $W=\tfrac12PHP$ for filled bands.

**A dimer by hand.** Take two equal orbitals with on-site energy $e$, hopping $h(r)$ and overlap $s(r)$, and put two electrons in the state $c=(1,1)/\sqrt{2(1+s)}$. Its level is $\varepsilon=(e+h)/(1+s)$, and

$$P_{12}=2c_1c_2=\frac1{1+s},\qquad W_{12}=\varepsilon P_{12}=\frac{e+h}{(1+s)^2}.$$

Direct differentiation of $2\varepsilon$ gives

$$\frac{d(2\varepsilon)}{dr}=\frac{2h'}{1+s}-\frac{2(e+h)s'}{(1+s)^2}=2P_{12}h'-2W_{12}s'.$$

The factors 2 come from the two off-diagonal elements. When $s$ vanishes at all distances, $2h'$ remains: an orthogonal basis needs the density matrix alone.

**Lemma 2.** With Fermi occupations at fixed electron number,

$$dA=\langle\mathrm{Tr}(P\,dH)-\mathrm{Tr}(W\,dS)\rangle+\tfrac12\sum_b d\varphi(r_b).$$

*Proof.* Put $f=2x$ and $S_{\rm el}=-2k_B\langle\sum[x\ln x+(1-x)\ln(1-x)]\rangle$. The derivative of the square bracket with respect to $x$ is $\ln[x/(1-x)]$, which equals $-(\varepsilon-\mu)/k_BT_e$ for the Fermi function. Since $2\,dx=df$,

$$T_e\,dS_{\rm el}=\Big\langle\sum(\varepsilon-\mu)\,df\Big\rangle .$$

The electronic part of $dA$ is therefore

$$\Big\langle\sum f\,d\varepsilon+\sum\varepsilon\,df-\sum(\varepsilon-\mu)\,df\Big\rangle=\Big\langle\sum f\,d\varepsilon\Big\rangle+\mu\Big\langle\sum df\Big\rangle .$$

The last term is zero at fixed electron number. Lemma 1 supplies $d\varepsilon$. In a degenerate level all states share one $f$, so only the sum of their shifts is needed, and Lemma 1 gives that too. ∎

The derivative of $E$ itself contains the additional term $T_e\,dS_{\rm el}$. For fractional occupations $\tfrac12PHP=C(f^2/2)\varepsilon C^\dagger$, which differs from $W$, so the definition of $W$ must then be used.

## From matrices to bonds

*Proof of the theorem.* A mesh point has fixed fractional coordinates $\kappa_m$, and $\mathbf T$ has fixed integers $n_m$, so $\mathbf k\cdot\mathbf T=2\pi\sum_m\kappa_mn_m$. This does not change when atoms move or the cell deforms, and the phases contribute no derivative. The on-site terms are constant. Hence

$$\langle\mathrm{Tr}(P\,dH)\rangle=\Big\langle\sum P_{j\beta,i\alpha}\,dH_{i\alpha,j\beta}\Big\rangle=\sum_b\sum_{\alpha\beta}P^b_{\alpha\beta}\,dh_{\alpha\beta},$$

and the overlap term follows in the same way. Since $H(-\mathbf k)=H(\mathbf k)^*$, and likewise for $S$ and $P$, the mesh average $P^b$ is real. With $d\varphi=\varphi'\,\mathbf n\cdot\delta\mathbf d$, everything combines into

$$\delta E=\sum_b\mathbf g_b\cdot\delta\mathbf d_b.\tag{2}$$

*Force.* In a fixed cell $\delta\mathbf d_b=\delta\mathbf R_j-\delta\mathbf R_i$. Thus $\partial E/\partial\mathbf R_l$ is the sum of $\mathbf g$ over bonds arriving at $l$ minus the sum over bonds leaving it, and $\mathbf F_l$ is its negative.

*Stress.* A homogeneous strain $\eta$ of cell and atoms gives $\delta d_a=\sum_c\eta_{ac}d_c$. Equation (2) becomes $\delta E=\sum_{ac}\eta_{ac}\sum_bg_{b,a}d_{b,c}$, and $\sigma_{ac}=V^{-1}\partial E/\partial\eta_{ac}$ is the stated result. For Fermi occupations, Lemma 2 replaces $E$ by $A$ throughout. ∎

This is the stress at fixed fractional atomic positions. It contains neither internal relaxation under strain nor the momentum of moving nuclei.

**Remark (hopping gradients).** For $s$ and $p$ orbitals, with the first index on atom $i$, the Slater–Koster blocks are

$$h_{ss}=V_{ss},\quad h_{s,a}=n_aV_{sp},\quad h_{a,s}=-n_aV_{sp},\quad h_{ab}=(V_\sigma-V_\pi)n_an_b+V_\pi\delta_{ab}.$$

From $n_a=d_a/r$ one has $\partial_cn_a=(\delta_{ac}-n_an_c)/r$, and $\partial_cV=V'n_c$. Therefore

$$\partial_ch_{ss}=V_{ss}'n_c,\qquad \partial_ch_{s,a}=V_{sp}'n_an_c+\frac{V_{sp}}r(\delta_{ac}-n_an_c)=-\partial_ch_{a,s},$$

$$\partial_ch_{ab}=n_c\left[(V'_\sigma-V'_\pi)n_an_b+V'_\pi\delta_{ab}\right]+\frac{V_\sigma-V_\pi}r\left(\delta_{ac}n_b+\delta_{bc}n_a-2n_an_bn_c\right).$$

The same formulas serve the overlap. The terms in $1/r$ describe turning the bond, so $\mathbf g$ can have a part perpendicular to the bond.

**Remark (symmetry of the stress).** A single non-central bond may contribute an antisymmetric part to $\sigma$. The total cannot, provided complete $p$ shells with equal on-site energies are used. A rigid rotation then turns every block $h$ into $DhD^{T}$ with one orthogonal matrix $D$ on all atoms, and $s$ likewise. The spectrum at fixed fractional $\mathbf k$ is unchanged, so $\delta E=0$ for every antisymmetric $\eta$, and $\sigma_{ac}=\sigma_{ca}$ on any mesh.

**Remark (zero of energy).** Replace $H$ by $H+\lambda S$. The vectors $C$ and $P$ stay the same, every level rises by $\lambda$, and $W$ becomes $W+\lambda P$. The energy rises by $\lambda N$, with $N$ the fixed electron number. In (1) the two added terms, $\lambda\mathrm{Tr}(P\,dS)$ and $-\lambda\mathrm{Tr}(P\,dS)$, cancel. Without the $W$ term the first would survive, and the force would depend on an arbitrary choice of zero.

**Remark (where the result fails).** If the gap closes with sharp occupations, a level can change its occupation abruptly, and the energy on a finite mesh can have a kink. On-site energies that depend on the surroundings add the term $\langle\sum P_{i\alpha,i\alpha}\,de_{i\alpha}\rangle$. Hopping that depends on third atoms or on charges needs further derivatives.

## A distorted silicon cell

The eight-atom cubic cell has lattice constant 5.43 Å. Atoms 0 to 3 sit at fractional positions $(0,0,0)$, $(0,\frac12,\frac12)$, $(\frac12,0,\frac12)$, $(\frac12,\frac12,0)$, and atoms 4 to 7 are these shifted by $(\frac14,\frac14,\frac14)$. Cell and atoms are strained by

$$\eta=\begin{pmatrix}0.020&0.010&0\\0.010&-0.010&0.015\\0&0.015&0.010\end{pmatrix},$$

and atom $l$ is then displaced along axis $c=0,1,2$ by $0.08\sin(3l+c+1)$ Å.

The on-site energies are $-5$ eV ($s$) and 2 eV ($p$). At the ideal bond length $r_0=2.3513$ Å, the values for $(ss,sp,\sigma,\pi)$ are $(-1.9,2.5,4.5,-1.1)$ eV for hopping and $(0.08,-0.12,-0.18,0.06)$ for overlap. Hopping, overlap and repulsion vary as $(r_0/r)^p$ with $p=2,3,5$. Each is multiplied by $1-10x^3+15x^4-6x^5$, where $x$ runs from 0 at 2.8 Å to 1 at 3.4 Å; beyond that the interaction is zero. These are round illustrative values, not a published fit. Requiring zero virial pressure in the perfect crystal fixes $\varphi(r_0)=2.353$ eV. The mesh is $4\times4\times4$, with fractional coordinates $\pm\frac18,\pm\frac38$.

**One bond.** Bond 0–4 has length 2.414 Å. With both directions of the ordered pair added, its gradient along the bond is

$$6.9425-2.1662-4.2670=0.5093\ \text{eV/Å},$$

from hopping, overlap and repulsion in that order. The positive sum means that the energy rises on stretching, so the bond pulls its atoms together. Across the bond there remains 0.092 eV/Å, the non-central part.

**One atom.** The $x$ component of the force on atom 0 is

$$-1.730+0.590+1.243=0.103\ \text{eV/Å},$$

in the same order. Dropping the overlap term would give $-0.488$ eV/Å, with the wrong sign. This 0.590 eV/Å is also the largest such error among the 24 components in the cell. With every level raised by 5 eV ($\lambda=5$ eV in the remark on the zero of energy) and the repulsion held fixed, the largest error becomes 0.342 eV/Å, while the complete forces do not change.

**Stress.** The mean normal stress is $90.565-29.603-59.863=1.099$ GPa, again in the same order. It is tensile: the cell would lower its energy by contracting. The largest component is the shear $\sigma_{yz}=3.09$ GPa.

**Finite differences.** All 24 forces were compared with central differences of the energy at a step of $10^{-4}$ Å. The largest disagreement is $9\times10^{-9}$ eV/Å, against forces of up to 1.85 eV/Å. The nine strain derivatives, with strain step $10^{-4}$, agree within $8\times10^{-7}$ GPa. On a $2\times2\times2$ mesh, halving the step from 0.04 to 0.02 Å reduces the error for atom 0 from $1.568\times10^{-3}$ to $3.920\times10^{-4}$ eV/Å. The factor 4.0 is that of a central difference whose leading error is quadratic in the step.

These agreements test the derivative on a given mesh, not convergence with the mesh. Going from $4\times4\times4$ to $8\times8\times8$ shifts the forces by at most $2.7\times10^{-5}$ eV/Å and the stress by at most 0.002 GPa. Single bond terms move more than the total forces: the hopping part for bond 0–4 goes from 6.9425 to 6.9423 eV/Å.

**Hot electrons.** For $k_BT_e=0.5$ eV, chosen large to expose the entropy term, the formula for atom 0 on the $2\times2\times2$ mesh agrees with $-dA$ within $10^{-8}$ eV/Å. It misses $-dE$ by up to 0.027 eV/Å, as Lemma 2 requires.

**Comparison with real silicon.** The model's bulk modulus is 92 GPa, from the pressure and from the energy alike; silicon's is roughly 100 GPa. The perfect-crystal gap on the sampled mesh is 4.9 eV. Band edges may lie between the mesh points, so this is only an upper bound on the model's gap; an $8\times8\times8$ mesh through the zone centre lowers it to 4.4 eV. The bands were not fitted to silicon, and the model should not be used for electronic properties.

The largest neglected effect found here is second-neighbour coupling. Equation (1) gives its first-order energy, $\mathrm{Tr}(P\,\delta H)-\mathrm{Tr}(W\,\delta S)$, with the radial laws of hopping and overlap extended without taper and without refitting, and the repulsion left unchanged. Differentiating this energy numerically changes force components by up to 0.25 eV/Å and stress components by up to 8.7 GPa. First order understates the effect. With the coupling included in full and the band filling unchanged, the filled and empty bands overlap in energy, and the changes reach about 1.5 eV/Å and 13 GPa; on the $2\times2\times2$ mesh they reach 1.6 eV/Å and 12 GPa, and on $8\times8\times8$ 1.3 eV/Å and 12 GPa. The direct gap at the mesh points is then only a few hundredths of an eV, so these figures are not converged with the mesh and give only the size of the effect. Even at first order, the largest stress change exceeds every component of the computed stress. The computed stress therefore serves to verify a derivative, not to predict a measurement. A refit would have to restore zero pressure in the perfect crystal; how much of the stress change would survive was not calculated.

Charge self-consistency is also missing. The Mulliken charges deviate from neutrality by at most 0.044 electrons. A first-order on-site charging energy with a rough 7 eV per squared electron, $\frac12U\sum_i\delta q_i^2$, changes forces by up to 0.17 eV/Å and stress by up to 0.12 GPa. Letting the charges respond self-consistently screens these changes to about 0.05 eV/Å and 0.04 GPa (on the $2\times2\times2$ mesh).

Finally, the nuclei move. Displacing one atom of the perfect cell, together with its periodic images, gives a spring constant of 18.2 eV/Å$^2$ and an Einstein quantum of 52 meV. At 300 K this single frequency gives an rms displacement of 0.043 Å per axis. That is too small, because soft collective vibrations are left out: the vibrations of a 64-atom cell of the same model give 0.062 Å, a value that still grows with cell size (0.065 Å for 216 atoms, about 0.071 Å with dense sampling of wavevectors), and real silicon has roughly 0.08 Å, comparable to the largest displacement imposed here along one axis. The kinetic pressure is 0.27 GPa with quantum nuclei and 0.20 GPa classically. It enters the stress with a negative sign, beside the thermal average of the static virial, which was not computed. The remaining force and stress components are in the numerical output.

## Computed results

```
lattice constant 5.43 A, ideal bond 2.3513 A
on-site energies s, p: -5.0, 2.0 eV
hopping ss sp pp-sigma pp-pi (eV): (-1.9, 2.5, 4.5, -1.1)
overlap ss sp pp-sigma pp-pi: (0.08, -0.12, -0.18, 0.06)
inverse powers hop, overlap, repulsion: 2 3 5
taper window 2.8 to 3.4 A
repulsion at ideal bond 2.3526 eV
bulk modulus, virial 92.44 GPa
bulk modulus, energy 92.44 GPa
sampled gap, perfect crystal 4.893 eV
sampled gap, distorted cell 4.212 eV
distorted volume 163.236 A^3
bond lengths 2.2610 to 2.4940 A
shortest second-neighbour distance 3.6994 A
smallest overlap eigenvalue 0.6189
model energy per cell -120.90130 eV
forces Fx Fy Fz (eV/A), mesh 4x4x4:
 atom 0:     0.1026    -1.2743     0.2512
 atom 1:     0.6209     1.4771     0.2148
 atom 2:     0.1812    -1.5039    -0.0867
 atom 3:     0.3322     1.8505     0.7068
 atom 4:    -0.5266    -1.5233    -0.3843
 atom 5:    -0.1857     1.3519    -0.0700
 atom 6:    -0.0503    -1.7038    -0.7645
 atom 7:    -0.4743     1.3258     0.1327
atom 0 by differences (eV/A):     0.1026    -1.2743     0.2512
atom 0 hop part (eV/A):    -1.7302    -0.4145    -0.6218
atom 0 overlap part (eV/A):     0.5902    -0.2435     0.2708
atom 0 repulsion part (eV/A):     1.2426    -0.6163     0.6022
largest force error, step 0.0001 A: 9.0e-09 eV/A
stress rows x y z (GPa):
       2.056      2.491      0.964
       2.491      0.085      3.088
       0.964      3.088      1.157
mean normal stress, hop: 90.565 GPa
mean normal stress, overlap: -29.603 GPa
mean normal stress, repulsion: -59.863 GPa
largest stress error 7.1e-07 GPa
stress asymmetry 5.0e-15 GPa
bond 0-4: length 2.4144 A
  along bond hop, overlap, repulsion (eV/A):     6.9425    -2.1662    -4.2670
  across bond, total 0.0921 eV/A
error steps 0.04, 0.02 A: 1.568e-03, 3.920e-04 eV/A
force error if W omitted 0.5902 eV/A
  same, energy zero moved by 5.0 eV: 0.3422 eV/A
kT=0.5 eV: error vs -dA 9.2e-09, vs -dE 0.0272 eV/A
force shift to mesh 8: from 2 2.3e-03, from 4 2.7e-05 eV/A
stress shift to mesh 8: from 2 1.5e-01, from 4 1.8e-03 GPa
largest Mulliken charge deviation 0.0443 e
charging, rough U=7.0 eV: 0.1703 eV/A, 0.115 GPa
second neighbours, first order: 0.246 eV/A, 8.67 GPa
Einstein spring 18.249 eV/A^2, quantum 52.12 meV
rms displacement per axis at 300 K: 0.0432 A
kinetic pressure: quantum 0.267, classical 0.203 GPa
```
